# Attraction of a ground-state atom to a perfectly conducting wall: a program that tests the result

```python
"""Ground-state atom at distance z from a perfectly conducting plane, T = 0.

Result under test (atomic units, Gaussian-type fields, c = 1/fine structure):
  U(z) = -1/(4 pi z^3) * integral_0^inf alpha(i xi) exp(-2x)(1+2x+2x^2) d xi,
  x = xi z/c, with limits
  U -> -C3/z^3, C3 = <D^2>/12           (short distance)
  U -> -C4/z^4, C4 = 3 alpha(0) c/(8 pi) (long distance).
D is the total electronic dipole, alpha the dipole polarizability.
The atom is nonrelativistic hydrogen with a fixed nucleus.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gammaln

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10  # angstrom
C = 1.0 / const.fine_structure


def gauss(a, b, n):
    t, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * t + 0.5 * (b + a), 0.5 * (b - a) * w


# ---- Hydrogen p states in an orthonormal Laguerre basis ----
r, wr = gauss(0.0, 150.0, 700)
size = 30
basis, slope = [], []
for j in range(size):
    norm = np.sqrt(32.0 * np.exp(gammaln(j + 1) - gammaln(j + 5)))
    lag = eval_genlaguerre(j, 4, 2 * r)
    dlag = -2 * eval_genlaguerre(j - 1, 5, 2 * r) if j > 0 else 0 * r
    basis.append(norm * r**2 * np.exp(-r) * lag)
    slope.append(norm * np.exp(-r) * (2 * r * lag + r**2 * (dlag - lag)))
basis, slope = np.array(basis), np.array(slope)
assert np.allclose((basis * wr) @ basis.T, np.eye(size), atol=1e-9)
ham = 0.5 * (slope * wr) @ slope.T
ham += (basis * (wr * (1 / r**2 - 1 / r))) @ basis.T
energy, vec = eigh(ham)
ground = 2 * r * np.exp(-r)
omega = energy + 0.5                       # excitation energies
dip2 = (vec.T @ (basis @ (wr * r * ground)))**2  # |D_n0|^2 summed over m
mean_d2 = np.sum(wr * r**2 * ground**2)    # directly from the ground state
assert abs(omega[0] - 3 / 8) < 1e-7
assert abs(dip2.sum() - mean_d2) < 1e-8    # closure


def alpha_imag(xi):
    xi = np.asarray(xi, dtype=float)
    return (2 / 3) * np.sum(omega * dip2 / (omega**2 + xi[..., None]**2), -1)


alpha0 = float(alpha_imag(0.0))
# Static polarizability by the closed first-order response function
s = sp.symbols("s", positive=True)
resp = s**2 * (1 + s / 2) * sp.exp(-s)
residual = (-sp.diff(resp, s, 2) / 2 + resp / s**2 - resp / s + resp / 2
            - s**2 * sp.exp(-s))
assert sp.simplify(residual) == 0
alpha_closed = sp.Rational(2, 3) * sp.integrate(
    sp.expand(4 * s**2 * sp.exp(-s) * resp), (s, 0, sp.oo))
assert abs(alpha0 - float(alpha_closed)) < 1e-7

C3 = mean_d2 / 12
C4 = 3 * alpha0 * C / (8 * np.pi)
node, wnode = gauss(0.0, 1.0, 600)


def potential(z):
    """Full potential from the imaginary-frequency formula."""
    scale = 1 / (2 + z / C)
    xi = scale * node / (1 - node)
    x = xi * z / C
    kernel = np.exp(-2 * x) * (1 + 2 * x + 2 * x**2)
    jac = scale / (1 - node)**2
    return -np.sum(wnode * jac * alpha_imag(xi) * kernel) / (4 * np.pi * z**3)


# ---- TM standing wave: divergence-free, no tangential field at wall ----
q, p, X, Z = sp.symbols("q p X Z", positive=True)
phase = sp.exp(sp.I * q * X)
tm_x = -sp.I * p * sp.sin(p * Z) * phase
tm_z = q * sp.cos(p * Z) * phase
assert sp.simplify(sp.diff(tm_x, X) + sp.diff(tm_z, Z)) == 0
assert tm_x.subs(Z, 0) == 0

# ---- Field strengths from squared standing waves, x = k z ----
# far-from-wall value 1/3 per component is subtracted
u, wu = gauss(0.0, 1.0, 500)
xk, wk = gauss(0.0, 325.0, 3000)
cos2 = np.cos(np.outer(xk, u))**2
a_perp = cos2 @ (wu * (1 - u**2)) - 1 / 3
a_par = 0.5 * (1 - cos2) @ (wu * (1 + u**2)) - 1 / 3
trace = a_perp + 2 * a_par
g = np.exp(2j * xk) * (1 - 2j * xk - 2 * xk**2) / 2
assert np.allclose(2 * xk**3 * trace, g.imag, atol=1e-5)


# ---- Transverse polarization energy cancels the image energy ----
def image_energy(charges, points):
    """Electrostatic energy with image charges; wall at third coordinate 0."""
    total = 0.0
    for qi, ri in zip(charges, points):
        for qj, rj in zip(charges, points):
            mirrored = np.array([rj[0], rj[1], -rj[2]])
            total -= 0.5 * qi * qj / np.linalg.norm(ri - mirrored)
    return total


length = 0.02
centre = np.array([0.0, 0.0, 1.0])
cut = np.exp(-(0.2 * xk)**2)
polar, electro = [], []
for strength, axis in ((a_perp, [0, 0, 1]), (a_par, [1, 0, 0])):
    shift = 0.5 * length * np.array(axis)
    static = image_energy([1, -1], [centre + shift, centre - shift])
    electro.append(static / length**2)
    polar.append(np.sum(wk * cut * 2 * xk**2 * strength / np.pi))
    assert abs(polar[-1] + electro[-1]) < 1e-3 * polar[-1]


# ---- Real-frequency mode sum against the imaginary-frequency formula ----
def mode_sum(z, eta):
    freq = xk * C / z
    resolvent = np.sum(dip2 / (omega + freq[:, None]), axis=1)
    field = 2 * xk**3 * trace / (np.pi * z**3)
    damp = np.exp(-(eta * xk)**2)
    return -(C / z) * np.sum(wk * damp * field * resolvent) / 3


z_test = 2 * C
u_modes = (4 * mode_sum(z_test, 0.02) - mode_sum(z_test, 0.04)) / 3
u_rotated = potential(z_test)
assert abs(u_modes / u_rotated - 1) < 1e-4

# ---- Complete image potential averaged over hydrogen, r < 30 a.u. ----
# (the cut keeps the density off the wall, where the potential is singular
# and an average over the whole density would not converge)
z_near = 20 / BOHR
rad, wrad = gauss(0.0, 30.0, 200)
mu, wmu = gauss(-1.0, 1.0, 60)
R, M = np.meshgrid(rad, mu, indexing="ij")
weight = np.outer(wrad * 4 * rad**2 * np.exp(-2 * rad), wmu / 2)
height = R * M
distance = np.sqrt(R**2 * (1 - M**2) + (2 * z_near + height)**2)
v_image = -1 / (4 * z_near) - 1 / (4 * (z_near + height)) + 1 / distance
image_ratio = -np.sum(weight * v_image) * z_near**3 / C3
r4 = np.sum(wr * r**4 * ground**2)
r6 = np.sum(wr * r**6 * ground**2)
size_term = (r4 / 5) / (4 * C3 * z_near**2)
size_next = (r6 / 7) / (4 * C3 * z_near**4)
assert abs(image_ratio - 1 - size_term - size_next) < 1e-5

# ---- Limits, first retardation correction, bounds ----
short_ratio = -potential(0.01) * 0.01**3 / C3
assert abs(short_ratio - 1) < 1e-4
far_ratio = -potential(1e5) * 1e5**4 / C4
assert abs(far_ratio - 1) < 1e-3
z_small = 2.0  # formal point for the expansion of the dipole formula
electrons = (C3 + potential(z_small) * z_small**3) * 4 * np.pi * C / z_small
assert abs(electrons - 1) < 1e-2
z_cross = C4 / C3
rows = []
for z_ang in (20, 50, 100, 200, 500, 1000, 2000, 10000):
    z = z_ang / BOHR
    val = potential(z)
    to_short, to_long = -val * z**3 / C3, -val * z**4 / C4
    assert 0 < to_short < 1 and 0 < to_long < 1
    rows.append((z_ang, val * HARTREE, to_short, to_long))

print(f"speed of light: {C:.4f} a.u.")
print(f"hydrogen <D^2>: {mean_d2:.6f} a.u.")
print(f"hydrogen alpha(0): {alpha0:.6f} a.u.")
print(f"first transition energy: {omega[0] * HARTREE:.4f} eV")
print(f"C3: {C3:.6f} a.u. = {C3 * HARTREE * BOHR**3:.5f} eV angstrom^3")
print(f"C4: {C4:.4f} a.u. = {C4 * HARTREE * BOHR**4:.3f} eV angstrom^4")
print(f"crossing of limiting laws: {z_cross * BOHR:.2f} angstrom")
print(f"U/U_short at crossing: {-potential(z_cross) * z_cross**3 / C3:.4f}")
print("z (angstrom), U (eV), U/U_short, U/U_long:")
for z_ang, val, a, b in rows:
    print(f"  {z_ang:6d}  {val:.4e}  {a:.4f}  {b:.4f}")
first = 1 - z_near / (4 * np.pi * C * C3)
print(f"20 angstrom, U/U_short with first retardation term: {first:.4f}")
print(f"20 angstrom, full image energy/U_short: {image_ratio:.5f}")
print(f"20 angstrom, leading finite-size term: {size_term:.5f}")
print("unit dipole at z = 1 a.u., energies in a.u.:")
print(f"  perpendicular: image {electro[0]:.5f}, transverse {polar[0]:.5f}")
print(f"  parallel: image {electro[1]:.5f}, transverse {polar[1]:.5f}")
print(f"mode-sum test distance: {z_test * BOHR:.2f} angstrom")
print(f"  real-frequency mode sum: {u_modes * HARTREE:.6e} eV")
print(f"  imaginary-frequency formula: {u_rotated * HARTREE:.6e} eV")
print(f"electron number from first retardation term: {electrons:.4f}")
print(f"U/U_long at z = 100000 a.u.: {far_ratio:.6f}")
print("no test failed")
```

Running it gives:

```
speed of light: 137.0360 a.u.
hydrogen <D^2>: 3.000000 a.u.
hydrogen alpha(0): 4.500000 a.u.
first transition energy: 10.2043 eV
C3: 0.250000 a.u. = 1.00808 eV angstrom^3
C4: 73.6086 a.u. = 157.067 eV angstrom^4
crossing of limiting laws: 155.81 angstrom
U/U_short at crossing: 0.5666
z (angstrom), U (eV), U/U_short, U/U_long:
      20  -1.1549e-04  0.9165  0.1176
      50  -6.5380e-06  0.8107  0.2602
     100  -6.8127e-07  0.6758  0.4337
     200  -6.3078e-08  0.5006  0.6426
     500  -2.1879e-09  0.2713  0.8706
    1000  -1.5020e-10  0.1490  0.9563
    2000  -9.6958e-12  0.0769  0.9877
   10000  -1.5699e-14  0.0156  0.9995
20 angstrom, U/U_short with first retardation term: 0.9122
20 angstrom, full image energy/U_short: 1.00317
20 angstrom, leading finite-size term: 0.00315
unit dipole at z = 1 a.u., energies in a.u.:
  perpendicular: image -0.12501, transverse 0.12500
  parallel: image -0.06250, transverse 0.06250
mode-sum test distance: 145.03 angstrom
  real-frequency mode sum: -1.933355e-07 eV
  imaginary-frequency formula: -1.933356e-07 eV
electron number from first retardation term: 0.9993
U/U_long at z = 100000 a.u.: 0.999982
no test failed
```
